# Why c alone does not give the composition of AlGaN: verification in Python

```python
# Result under test: an AlGaN film in in-plane tension on GaN has a reduced c,
# so reading its Al fraction from c as if it were relaxed gives too much Al:
#   x_app/x = 1 + (1-R) * D * (c0/a0) * (da/dc),   D = 2*C13/C33
# x: true Al fraction; x_app: fraction read from c with the relaxed line;
# R: relaxation (0 coherent with GaN, 1 relaxed); a0, c0: relaxed lattice
# parameters at x; da, dc: GaN value minus AlN value of a and c.
# Lengths in nm, stiffness in GPa, piezoelectric constant in C/m^2.
# Material constants are rough typical room-temperature values.
import numpy as np
from scipy.optimize import brentq

GAN = dict(a=0.3189, c=0.5185, C11=390., C12=145., C13=106.,
           C33=398., C44=105., e33=0.7)
ALN = dict(a=0.3112, c=0.4982, C11=396., C12=137., C13=108.,
           C33=373., C44=116., e33=1.5)
DA, DC = GAN['a'] - ALN['a'], GAN['c'] - ALN['c']


def mix(name, x):
    return (1 - x) * GAN[name] + x * ALN[name]


def stiffness_tensor(x, scale13=1.0, scale_other=1.0):
    """Fourth-rank hexagonal stiffness, turned about c by an arbitrary angle."""
    c11, c12, c44 = [scale_other * mix(n, x) for n in ('C11', 'C12', 'C44')]
    c13, c33 = scale13 * mix('C13', x), mix('C33', x)
    voigt = np.diag([c11, c11, c33, c44, c44, (c11 - c12) / 2])
    voigt[0, 1] = voigt[1, 0] = c12
    voigt[0, 2] = voigt[2, 0] = voigt[1, 2] = voigt[2, 1] = c13
    index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
    tensor = voigt[index[:, :, None, None], index[None, None, :, :]]
    co, si = np.cos(0.3), np.sin(0.3)
    turn = np.array([[co, -si, 0], [si, co, 0], [0, 0, 1]])
    for _ in range(4):  # rotate each index in turn
        tensor = np.tensordot(tensor, turn, axes=([0], [1]))
    return tensor


def free_strains(x, inplane, field=0.0, scale13=1.0, scale_other=1.0):
    """Minimise energy over zz, yz, xz strains; field along c in V/m."""
    tensor = stiffness_tensor(x, scale13, scale_other)

    def energy(v):
        s = np.array([[inplane, 0, v[2]], [0, inplane, v[1]],
                      [v[2], v[1], v[0]]])
        elastic = 0.5 * np.sum(s * np.tensordot(tensor, s, axes=2))
        return elastic - mix('e33', x) * field * 1e-9 * v[0]

    # unit-step differences are exact for a quadratic energy
    unit = np.eye(3)
    base = energy(np.zeros(3))
    grad = np.array([(energy(u) - energy(-u)) / 2 for u in unit])
    hess = np.array([[energy(u + w) - energy(u) - energy(w) + base
                      for w in unit] for u in unit])
    return -np.linalg.solve(hess, grad)


def film_c(x, a, **options):
    inplane = a / mix('a', x) - 1
    return mix('c', x) * (1 + free_strains(x, inplane, **options)[0])


def film_a(x, relaxation):
    return GAN['a'] - relaxation * (GAN['a'] - mix('a', x))


def relaxed_reading(c):
    return brentq(lambda x: mix('c', x) - c, -2, 4, xtol=1e-14)


def ratio_formula(x, relaxation):
    d = 2 * mix('C13', x) / mix('C33', x)
    return 1 + (1 - relaxation) * d * mix('c', x) / mix('a', x) * DA / DC


def composition_from_both(c, a):
    def mismatch(x):
        d = 2 * mix('C13', x) / mix('C33', x)
        return mix('c', x) * (1 - d * (a / mix('a', x) - 1)) - c
    return brentq(mismatch, 0, 1, xtol=1e-14)


def spacing(h, k, l, a, c):
    cell = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
    return 1 / np.linalg.norm(np.linalg.inv(cell) @ np.array([h, k, l]))


# Strain response, and irrelevance of the other elastic constants
for x in (0.0, 0.25, 0.6, 1.0):
    v = free_strains(x, 0.006)
    assert abs(v[0] + 2 * mix('C13', x) / mix('C33', x) * 0.006) < 1e-11
    assert np.max(np.abs(v[1:])) < 1e-11
    assert abs(free_strains(x, 0.006, scale_other=1.2)[0] - v[0]) < 1e-11

# Apparent composition over the whole range, and its sign
for x in np.linspace(0.05, 1, 12):
    for relax in (0.0, 0.3, 0.7, 1.0):
        reading = relaxed_reading(film_c(x, film_a(x, relax)))
        assert abs(reading / x - ratio_formula(x, relax)) < 1e-8
        assert relax == 1.0 or reading > x
    no_coupling = relaxed_reading(film_c(x, GAN['a'], scale13=0.0))
    assert abs(no_coupling - x) < 1e-9
    if x < 0.99:  # compression on an AlN template reverses the error
        assert relaxed_reading(film_c(x, ALN['a'])) < x

# At fixed a, c falls with x: the two-parameter solution is unique
for a in np.linspace(ALN['a'], GAN['a'], 6):
    values = [film_c(x, a) for x in np.linspace(0, 1, 31)]
    assert np.all(np.diff(values) < 0)

# Worked example: coherent film
x_true = 0.25
a_film = GAN['a']
a_relaxed, c_relaxed = mix('a', x_true), mix('c', x_true)
inplane = a_film / a_relaxed - 1
normal = free_strains(x_true, inplane)[0]
c_film = film_c(x_true, a_film)
x_app = relaxed_reading(c_film)
excess = x_app - x_true
a_twin = mix('a', x_app)  # relaxed film with the same c
assert abs(film_c(x_app, a_twin) - c_film) < 1e-12

# Compositions compatible with the same c
relax_list = [0.0, 0.25, 0.5, 0.75, 1.0]
family = [brentq(lambda x: film_c(x, film_a(x, r)) - c_film, 0, 1,
                 xtol=1e-13) for r in relax_list]
assert np.all(np.diff(family) > 0)
assert abs(family[0] - x_true) < 1e-9 and abs(family[-1] - x_app) < 1e-9

# Diffraction: symmetric reflection is blind to a, asymmetric one is not
wavelength = 0.15406  # copper K-alpha-1, nm


def two_theta(h, k, l, a, c):
    return 2 * np.degrees(np.arcsin(wavelength / (2 * spacing(h, k, l, a, c))))


sym = [two_theta(0, 0, 2, a, c_film) for a in (a_film, a_twin)]
asym = [two_theta(1, 0, 5, a, c_film) for a in (a_film, a_twin)]
assert abs(sym[0] - sym[1]) < 1e-10 and abs(asym[0] - asym[1]) > 0.05

# Recover composition and relaxation from two spacings, partly relaxed film too
for x, relax in ((x_true, 0.0), (0.4, 0.35), (0.7, 0.8)):
    a_in = film_a(x, relax)
    c_in = film_c(x, a_in)
    c_out = 2 * spacing(0, 0, 2, a_in, c_in)
    d_asym = spacing(1, 0, 5, a_in, c_in)
    a_out = np.sqrt(4 / 3 / (1 / d_asym**2 - 25 / c_out**2))
    x_out = composition_from_both(c_out, a_out)
    relax_out = (GAN['a'] - a_out) / (GAN['a'] - mix('a', x_out))
    assert abs(x_out - x) < 1e-8 and abs(relax_out - relax) < 1e-7

a_error = 1e-4
x_shift_a = composition_from_both(c_film, a_film + a_error) - x_true
x_limit = brentq(lambda x: relaxed_reading(film_c(x, GAN['a'])) - 1, 0.3, 1)
ratio_low = relaxed_reading(film_c(1e-3, GAN['a'])) / 1e-3
ratio_high = relaxed_reading(film_c(1.0, GAN['a']))

# Neglected effects, one at a time, as shifts of the apparent composition.
# c is read as an absolute value, not against the GaN peak of the same scan;
# heating leaves the in-plane strain unchanged; finite strain is Green's, and
# another strain measure can change the sign of its shift.
field_mv_cm, heating, expansion = 1.0, 125.0, 3.2e-6
template_strain, elastic_error, bowing = -1e-3, 0.10, 5e-4
green_inplane = ((1 + inplane)**2 - 1) / 2
c_finite = c_relaxed * np.sqrt(1 + 2 * free_strains(x_true, green_inplane)[0])
changed_c = {
    'field': film_c(x_true, a_film, field=field_mv_cm * 1e8),
    'heating': c_film * (1 + expansion * heating),
    'template strain': film_c(x_true, a_film * (1 + template_strain)),
    'C13/C33 error': film_c(x_true, a_film, scale13=1 + elastic_error),
    'c0 bowing': c_film - bowing * x_true * (1 - x_true),
    'finite strain': c_finite}
shifts = {name: relaxed_reading(c) - x_app for name, c in changed_c.items()}
total_shift = sum(abs(s) for s in shifts.values())
assert total_shift < excess

print(f"GaN a, c: {GAN['a']:.4f}, {GAN['c']:.4f} nm")
print(f"AlN a, c: {ALN['a']:.4f}, {ALN['c']:.4f} nm")
print(f"Differences da, dc: {DA:.4f}, {DC:.4f} nm")
print(f"GaN C13, C33: {GAN['C13']:.0f}, {GAN['C33']:.0f} GPa")
print(f"AlN C13, C33: {ALN['C13']:.0f}, {ALN['C33']:.0f} GPa")
print(f"True Al fraction: {x_true:.2f}")
print(f"Film C13, C33: {mix('C13', x_true):.2f}, {mix('C33', x_true):.2f} GPa")
print(f"D = 2 C13/C33: {2*mix('C13', x_true)/mix('C33', x_true):.4f}")
print(f"Relaxed a0, c0: {a_relaxed:.6f}, {c_relaxed:.6f} nm")
print(f"In-plane strain: {100*inplane:.4f} %")
print(f"Normal strain: {100*normal:.4f} %")
print(f"Coherent film c: {c_film:.6f} nm")
print(f"Apparent Al fraction: {x_app:.4f}")
print(f"Overestimate in Al fraction: {excess:.4f}")
print(f"Apparent/true ratio: {x_app/x_true:.4f}")
print(f"Coherent ratio at x=0.001: {ratio_low:.4f}")
print(f"Coherent ratio at x=1: {ratio_high:.4f}")
print(f"True x at which reading reaches 1: {x_limit:.4f}")
for relax, x in zip(relax_list, family):
    print(f"Same c, R={relax:.2f}: Al fraction {x:.4f}")
print(f"a of relaxed film with same c: {a_twin:.6f} nm")
print(f"X-ray wavelength: {wavelength:.5f} nm")
print(f"0002 two-theta, coherent/relaxed: {sym[0]:.3f}/{sym[1]:.3f} deg")
print(f"10-15 two-theta, coherent/relaxed: {asym[0]:.3f}/{asym[1]:.3f} deg")
print(f"Trial error in a: {a_error:.4f} nm")
print(f"Resulting shift of two-parameter x, c held fixed: {x_shift_a:+.4f}")
print(f"Trial field along +c: {field_mv_cm:.1f} MV/cm")
print(f"Film e33: {mix('e33', x_true):.2f} C/m^2")
print(f"Trial heating: {heating:.0f} K")
print(f"Expansion coefficient along c: {expansion:.1e} 1/K")
print(f"Trial template strain: {100*template_strain:.2f} %")
print(f"Trial C13/C33 error: {100*elastic_error:.0f} %")
print(f"Trial c0 bowing (c0 lowered by b x(1-x)): b={bowing:.4f} nm")
for name, shift in shifts.items():
    print(f"Shift of apparent x, {name}: {shift:+.4f}")
print(f"Sum of shift magnitudes: {total_shift:.4f}")
print("OK")
```

Output:

```
GaN a, c: 0.3189, 0.5185 nm
AlN a, c: 0.3112, 0.4982 nm
Differences da, dc: 0.0077, 0.0203 nm
GaN C13, C33: 106, 398 GPa
AlN C13, C33: 108, 373 GPa
True Al fraction: 0.25
Film C13, C33: 106.50, 391.75 GPa
D = 2 C13/C33: 0.5437
Relaxed a0, c0: 0.316975, 0.513425 nm
In-plane strain: 0.6073 %
Normal strain: -0.3302 %
Coherent film c: 0.511730 nm
Apparent Al fraction: 0.3335
Overestimate in Al fraction: 0.0835
Apparent/true ratio: 1.3341
Coherent ratio at x=0.001: 1.3285
Coherent ratio at x=1: 1.3516
True x at which reading reaches 1: 0.7432
Same c, R=0.00: Al fraction 0.2500
Same c, R=0.25: Al fraction 0.2666
Same c, R=0.50: Al fraction 0.2857
Same c, R=0.75: Al fraction 0.3077
Same c, R=1.00: Al fraction 0.3335
a of relaxed film with same c: 0.316332 nm
X-ray wavelength: 0.15406 nm
0002 two-theta, coherent/relaxed: 35.042/35.042 deg
10-15 two-theta, coherent/relaxed: 106.770/106.922 deg
Trial error in a: 0.0001 nm
Resulting shift of two-parameter x, c held fixed: -0.0032
Trial field along +c: 1.0 MV/cm
Film e33: 0.90 C/m^2
Trial heating: 125 K
Expansion coefficient along c: 3.2e-06 1/K
Trial template strain: -0.10 %
Trial C13/C33 error: 10 %
Trial c0 bowing (c0 lowered by b x(1-x)): b=0.0005 nm
Shift of apparent x, field: -0.0058
Shift of apparent x, heating: -0.0101
Shift of apparent x, template strain: -0.0138
Shift of apparent x, C13/C33 error: +0.0084
Shift of apparent x, c0 bowing: +0.0046
Shift of apparent x, finite strain: +0.0004
Sum of shift magnitudes: 0.0431
OK
```
